# Comment: The 2.4 Rigidity Threshold Does Not Decide Whether In2O3 Is Amorphous

**The argument under review.** The manuscript reasons as follows. A covalent network becomes rigid at mean coordination $\langle r\rangle=2.4$, where constraints balance degrees of freedom. Good glasses lie near this value, and networks far above it must crystallize. In In2O3 each In has six O neighbours and each O has four In neighbours, so the oxide lies far above the threshold. The authors conclude that reported amorphous In2O3 films must be either nanocrystalline or so undercoordinated that the balance is restored.

The count itself is sound once its assumptions are stated. The conclusion does not follow from it, and the proposed undercoordination would have to be drastic. I rederive the count, apply it to In2O3, and then ask what an excess of constraints does to a disordered structure.

**What is being counted**

Take $N$ atoms in three dimensions, with $3N$ coordinates. Suppose that every bond length and every independent bond angle has a preferred value. An atom with $r$ bonds contributes two kinds of constraint.

Each bond is shared by two atoms, so the atom's share of the length constraints is $r/2$.

The directions of its $r$ bonds are described by $2r$ angular variables. Rotating all the bonds together changes no angle between them, and there are three such rotations if the bonds are not all collinear. The number of independent angles is therefore $2r-3$ for $r\ge2$. The rank of the Jacobian of the bond-angle cosines confirms this for generic directions: it is 1, 3, 5, 7 and 9 for $r=2,\dots,6$. It is also 9 for the regular octahedron, so the high symmetry of that site does not lower the count.

Adding the two parts gives

$$
n(r)=\frac r2+(2r-3)=\frac{5r}{2}-3 ,\qquad r\ge 2 .
$$

This is linear in $r$, so the average over atoms depends on the mean coordination alone:

$$
n=\frac52\langle r\rangle-3 .
$$

Setting $n=3$ gives $\langle r\rangle=6\times\frac25=2.4$.

The condition $r\ge2$ matters. An atom with one bond has no bond angle, so it contributes $1/2$, whereas the formula would give $5/2-3=-1/2$. If a fraction $x_1$ of the atoms is onefold, the correct average is $n=\frac52\langle r\rangle-3+x_1$, and the balance moves to $\langle r\rangle=2.4-0.4\,x_1$. Even within constraint counting, then, 2.4 is not a fixed number.

**The balance is a mean-field estimate**

Let $C$ be the matrix whose rows are the gradients of the $N_c$ constraints with respect to the $3N$ coordinates. The number of zero modes, meaning displacements that violate no constraint to first order, is $Z=3N-\operatorname{rank}C$. The number of redundant constraints is $S=N_c-\operatorname{rank}C$. Subtracting,

$$
Z-S=3N-N_c .
$$

Since $S\ge0$, counting gives the bound $Z\ge 3N-N_c$. It becomes an equality only when no constraint is redundant.

I checked this on random networks of 200 twofold and fourfold atoms. At $\langle r\rangle=2.2$ the count predicts $3-n=0.5$ zero modes per atom. That is 100 modes, the six rigid motions of the whole network included. The matrix rank gives $Z=101$, so $S=1$ and the bound is nearly an equality; removing the six rigid motions leaves 95 internal modes, or 0.475 per atom. At $\langle r\rangle=2.4$ the count predicts zero, but 0.095 internal modes per atom remain, or 19 in all. With the six rigid motions, $Z=25$. Because $3N-N_c=0$ here, $S=25$ as well: some parts of the network are overconstrained while others are still floppy. In the network with $\langle r\rangle=2.8$ no internal zero mode is left, although another sample may keep a few, because a long chain of twofold atoms stays floppy even between rigid parts. The threshold thus locates the onset of rigidity approximately, for this type of network and this set of constraints.

**The count for In2O3**

For sixfold In, $n=3+9=12$. For fourfold O, $n=2+5=7$. With two In and three O per formula unit,

$$
\langle r\rangle=\frac{2\cdot6+3\cdot4}{5}=4.8,\qquad
n=\frac{2\cdot12+3\cdot7}{5}=9 .
$$

The authors are right that this is heavily overconstrained: there are six constraints per atom more than the three degrees of freedom.

Can undercoordination restore the balance? If all bonds join In to O, counting them from either side must give the same number, so $2r_{\rm In}=3r_{\rm O}$, where the symbols now denote mean coordinations. Then

$$
\langle r\rangle=\frac{2r_{\rm In}+3r_{\rm O}}5=\frac{4r_{\rm In}}5,\qquad
n=\frac52\cdot\frac{4r_{\rm In}}5-3=2r_{\rm In}-3 .
$$

If no atom is onefold, balance requires $r_{\rm In}=3$ and $r_{\rm O}=2$, which is half the original number of bonds. Onefold atoms add $x_1$ to $n$, as shown above, so with them even fewer bonds could remain. Removing one neighbour from every In gives $r_{\rm In}=5$ and still leaves $n=7$. Modest undercoordination therefore cannot rescue the proposed criterion.

**The result depends on which constraints act**

The manuscript treats $n$ as a property of the connectivity. It is a property of the connectivity together with a choice of forces. If only the bond lengths are constrained, the same 6:4 network has

$$
n_{\rm stretch}=\frac{\langle r\rangle}{2}=\frac{4.8}{2}=2.4<3 ,
$$

and it is underconstrained. That this equals the threshold coordination is an accident: here 2.4 counts constraints per atom, there it counts neighbours.

The ideal bixbyite cell makes the contrast concrete. It has 32 In and 48 O atoms, hence 240 coordinates. A periodic cell of fixed shape allows three uniform translations but no rigid rotation, so the largest possible rank is 237. With lengths and angles there are $9\times80=720$ constraints of rank 237, and $720-237=483$ are redundant. With lengths alone there are 192 constraints of rank 189, which leaves $237-189=48$ internal zero modes. This last figure belongs to the idealized cell, whose atoms sit exactly on fluorite sites. Three length constraints are redundant there; if distortion makes them independent, $237-192=45$ modes remain.

A milder case is an AX2 network with fourfold A and twofold X. The full count is $(7+2+2)/3=11/3$, which is above balance. If the angle at X is soft enough to be dropped, two constraints per formula unit disappear and $n=11/3-2/3=3$. For a largely ionic oxide, whether the angles at the metal and at oxygen deserve the status of constraints is a question about forces, and coordination numbers cannot answer it.

**What redundancy does to a disordered network**

Suppose, for the authors' benefit, that all the constraints do act. Represent them by springs of unit stiffness and work to first order in the displacements $u$. Let $\delta$ be the list of changes that would bring every length and angle to its preferred value. The energy is

$$
E(u)=\tfrac12\,|Cu-\delta|^2 .
$$

A redundancy is a vector $s$ with $s^{T}C=0$. If all constraints could be met, $Cu=\delta$, then multiplying by $s^T$ would give $s^T\delta=0$. Each independent redundancy thus imposes one condition on the preferred values. In a disordered network these conditions will generally fail, and some strain energy cannot be relaxed away.

The energy nevertheless has a minimum. Setting the gradient to zero gives $C^TCu=C^T\delta$, which always has a solution because $C^T\delta$ lies in the range of $C^TC$. The Hessian is $C^TC$, and $v^TC^TCv=|Cv|^2\ge0$, with zero only for the zero modes. In this linear model, excess constraints raise the energy of the disordered state without making it unstable.

This does not yet settle the matter. The linear model leaves out the buckling of strongly compressed springs, and its springs cannot break. A real network might escape its strain by changing its bonds and collapsing into the crystal. The counterexample must allow that.

**A counterexample with bonds that can change**

Consider ions of charge $+3$ and $-2$ in a periodic cell, with the full Coulomb energy and a repulsion between unlike ions,

$$
u(r)=\frac{B}{r^{12}}\left(1-\frac{r^2}{r_c^2}\right)^3\quad(r<r_c),\qquad u=0\quad(r\ge r_c),
$$

where $r_c$ is half the cell side. Lengths are in units of the ideal In–O distance $d$ and energies in units of $\varepsilon=e^2/(4\pi\epsilon_0 d)$. The cell side is $8d/\sqrt3\approx4.62\,d$.

The strength $B$ is fixed by the ideal crystal. Scaling all distances by $\lambda$ changes the Coulomb energy to $E_C/\lambda$, whose derivative at $\lambda=1$ is $-E_C$. The repulsion contributes $BW$, where $W$ is the sum of $r\,\mathrm d(u/B)/\mathrm dr$ over pairs, with $r_c$ held fixed. Requiring $-E_C+BW=0$ gives $B=E_C/W$. Both $E_C$ and $W$ are negative, so $B$ is positive; its value is $0.284\,\varepsilon d^{12}$.

The relaxed crystal keeps its 6:4 coordination and has energy $-4.65\,\varepsilon$ per atom. The same 80 ions were then placed at random, apart from a minimum separation, and relaxed at the same volume. No bond was prescribed. Three such quenches all ended at local minima: the forces vanish, three Hessian eigenvalues vanish because of translations, and the others are positive. The lowest nonzero eigenvalues lie between 0.35 and $0.67\,\varepsilon/d^2$.

Counting In–O pairs closer than $1.4\,d$ as bonds, the first quench has $\langle r\rangle=5.15$, so

$$
n=\tfrac52(5.15)-3=9.875 ,
$$

or $9.875\times80=790$ constraints. Their rank is 237, and 553 are redundant. The other two quenches have $n=9.94$ and $10.25$. Moving the cutoff between $1.3\,d$ and $1.5\,d$ changes the values to between 9.3 and 10.8, all far above 3.

These minima are not the crystal. The largest cation diffraction intensity among the wave vectors examined, normalized to 1 for perfect coherence, is 0.87 in the relaxed crystal and 0.24, 0.21 and 0.37 after the quenches. For 32 points placed entirely at random the same quantity has a median near 0.19 and exceeds 0.30 in about one case in a hundred. Two of the quenches are thus as disordered as random by this measure, while the third keeps partial cation order; in so small a cell other random starts can give values near 0.6. Their energies lie 0.083 to $0.098\,\varepsilon$ per atom above the crystal, about 2% of the magnitude of its energy. This is not a small excess: with $d\approx2.19$ Å the unit $\varepsilon$ is 6.6 eV, so it amounts to 0.55 to 0.64 eV per atom, a figure tied to the unscreened formal charges. It also refers to the fixed cell, in which the relaxed crystal is under compression because $B$ was balanced for the ideal sites. In this model they are stable against small displacements; the barriers that separate them from other minima were not computed.

What they refute must be stated with care. Here $n$ is computed from coordination numbers alone, as in the manuscript. The model has pair forces but no separate bond-angle forces, and counting lengths alone would give only $\langle r\rangle/2\approx2.6$ constraints per atom. The minima therefore refute the claim that a coordination far above the threshold, and hence a large nominal $n$, excludes a disordered minimum. They do not test a network in which every bond angle is stiff and bonds can also break; for stiff angles I have only the linear argument above.

One feature was not anticipated. The quenched In ions have on average 6.4 to 6.6 neighbours within $1.4\,d$, more than in the crystal. The size of the excess depends on the cutoff: the average is 6.2 to 6.4 at $1.3\,d$ and 6.8 to 6.9 at $1.5\,d$. Reported In coordinations in amorphous In2O3 lie somewhat below six, so the model departs from the material in this respect. I have not established the cause. The structures are therefore not exact 6:4 networks, nor are they predictions for a real film. The model omits polarization, electronic structure, temperature and volume relaxation, and a cell of 80 ions says nothing about order on longer scales.

**What the manuscript may conclude**

The lifetime of a local minimum depends on the temperature and on the barriers around it, and neither $n$ nor the Hessian at the minimum gives those barriers. This also defeats the converse claim that $n=3$ guarantees a glass. The count contains no cooling rate, no deposition temperature and no crystallization rate. If a lower-energy crystal is accessible, a sufficiently slow preparation can reach it whatever the value of $n$.

The authors may keep the statement that 6:4 In2O3 is overconstrained when all lengths and angles are counted. They may also propose that strain contributes to the driving force for crystallization, provided they estimate it. The inference that the films cannot be amorphous should be withdrawn. That question calls for evidence on the films' structure, and their persistence calls for crystallization kinetics. The individual values for the networks and quenches are given in the numerical output below.

## Computed results

```
Independent angles, r=2..6: 1 3 5 7 9
Independent angles, regular octahedron: 9
Random networks: atoms = 200
<r>, counted 3-n, actual internal zero modes/atom:
  2.20  +0.500  0.475
  2.40  +0.000  0.095
  2.80  -1.000  0.000
Ideal cell: In atoms, O atoms = 32 48
Ideal cell side = 4.6188 d
Ideal coordination In, O = 6 4
Ideal mean coordination = 4.80
Ideal full constraints per atom = 9.00
Ideal excess over 3 per atom = 6.00
Ideal stretching constraints per atom = 2.40
Ideal full constraints, rank, redundant = 720 237 483
Ideal stretching-only rank, internal zero modes = 189 48
In2O3 r_In, r_O, full constraints per atom:
  3  2.000  3.00
  5  3.333  7.00
  6  4.000  9.00
AX2 constraints/atom: full 3.667, X angles released 3.000
Ideal crystal Coulomb energy/atom = -4.8988 e^2/(4 pi eps0 d)
Repulsion coefficient = 0.28428 e^2 d^11/(4 pi eps0)
Relaxed crystal energy/atom = -4.65162 e^2/(4 pi eps0 d)
Relaxed crystal mean r_In, r_O = 6.000, 4.000
Relaxed crystal largest cation peak = 0.873
Relaxed crystal fourth-lowest curvature = 2.5834 e^2/(4 pi eps0 d^3)
Quench 1: mean r_In, r_O, all = 6.438, 4.292, 5.150
  constraints/atom at cutoffs 1.3, 1.4, 1.5 d = 9.312 9.875 10.750
  full constraints, rank, redundant = 790 237 553
  energy/atom above crystal = 0.08887 e^2/(4 pi eps0 d)
  lowest nonzero curvature = 0.3500 e^2/(4 pi eps0 d^3)
  largest cation peak (dimensionless) = 0.235
Quench 2: mean r_In, r_O, all = 6.469, 4.312, 5.175
  constraints/atom at cutoffs 1.3, 1.4, 1.5 d = 9.625 9.938 10.812
  full constraints, rank, redundant = 795 237 558
  energy/atom above crystal = 0.09777 e^2/(4 pi eps0 d)
  lowest nonzero curvature = 0.6742 e^2/(4 pi eps0 d^3)
  largest cation peak (dimensionless) = 0.212
Quench 3: mean r_In, r_O, all = 6.625, 4.417, 5.300
  constraints/atom at cutoffs 1.3, 1.4, 1.5 d = 9.750 10.250 10.688
  full constraints, rank, redundant = 820 237 583
  energy/atom above crystal = 0.08318 e^2/(4 pi eps0 d)
  lowest nonzero curvature = 0.5050 e^2/(4 pi eps0 d^3)
  largest cation peak (dimensionless) = 0.369
```
